# Why electromigration stress builds far more slowly than vacancies diffuse

Suppose that the time for stress to build up in a current-carrying metal line is estimated from the diffusivity of vacancies, since they carry the atoms. For a copper line 50 µm long at 573 K, with the rough parameters used below, the estimate is 1.7 s. A test run for a minute would then seem long enough for the full stress to develop. In the same model the characteristic time is in fact about 52 h, and even then the stress at the ends of the line has reached only 70% of its final value. The estimate uses the right carriers and the right mobility, but it overlooks how many carriers must arrive before the stress changes.

**The model**

A line of length $L$ lies along $x$, with both ends blocked to atoms. Electrons enter at the cathode, $x=0$, and push each atom towards $+x$ with a force $F=Z^*e\rho j$, where $Z^*>0$ is the size of the effective charge number, $\rho$ the resistivity and $j$ the current density. The hydrostatic stress $\sigma$ is positive in tension, is uniform over the cross-section, and is zero at the start.

Let $c(x,t)$ be the number of vacancies per lattice site and $X\ll1$ its equilibrium value without stress. For the present, a vacancy occupies the same volume $\Omega$ as an atom. When an atom and a vacancy change places, no volume is then gained or lost, and no stress arises. Stress arises when a vacancy is annihilated at a sink, such as a grain boundary, because a lattice site disappears and the surroundings resist the shrinkage. If $A$ vacancies per site have been annihilated, the fraction $A$ of the volume has been removed, and

$$\sigma = BA .$$

This defines the modulus $B$, which depends on the metal and on the stiffness of its confinement. Negative $A$ means that vacancies have been created, which compresses the line. The response is elastic, and each slice of the line carries its own volume change.

**How many vacancies equilibrium allows**

Take $N$ atoms and $n$ vacancies. Forming a vacancy costs a free energy $E_f$, apart from the entropy of arrangement, and enlarges the crystal by $\Omega$, so that a tension does work $\sigma\Omega$. The free energy is

$$G=n(E_f-\sigma\Omega)-kT\ln\frac{(N+n)!}{N!\,n!}.$$

By Stirling's formula, the derivative of the logarithm with respect to $n$ is $\ln[(N+n)/n]$. Setting $dG/dn=0$ gives $E_f-\sigma\Omega+kT\ln[n/(N+n)]=0$, hence

$$c_{\rm eq}(\sigma)=e^{-(E_f-\sigma\Omega)/kT}=X e^{\sigma\Omega/kT},\qquad \frac{dc_{\rm eq}}{d\sigma}\approx\frac{X\Omega}{kT}.$$

The last form holds for $|\sigma|\Omega\ll kT$.

To raise the stress by $d\sigma$ in equilibrium, vacancies must therefore be supplied for two purposes. Per site, $d\sigma/B$ of them are annihilated, and $(X\Omega/kT)\,d\sigma$ remain as vacancies. The second number divided by the first is

$$\eta=\frac{XB\Omega}{kT}.$$

Of all vacancies supplied, the share that remains is $\eta/(1+\eta)$. With $\eta$ near $10^{-5}$, about one in a hundred thousand survives, and the rest are used up in making stress.

**From vacancy motion to stress diffusion**

An atom hopping to the right is a vacancy hopping to the left, so the force on a vacancy is $-F$. With diffusivity $D_v$ and mobility $D_v/kT$, and with $1/\Omega$ sites per volume, the vacancy flux is

$$J_v=-\frac{D_v}{\Omega}\left(\frac{\partial c}{\partial x}+\frac{cF}{kT}\right),$$

and the atom flux is $J=-J_v$. If sources and sinks keep $c=c_{\rm eq}(\sigma)$, then $\partial c/\partial x=(c\Omega/kT)\,\partial\sigma/\partial x$. Replacing the prefactor $c$ by $X$, again for $|\sigma|\Omega\ll kT$, gives

$$J=\frac{D_vX}{\Omega kT}\left(\Omega\frac{\partial\sigma}{\partial x}+F\right).$$

Atoms move with the electron wind and towards greater tension.

Let $g$ be the annihilation rate per site. The two balances are

$$\frac{\partial c}{\partial t}=-\Omega\frac{\partial J_v}{\partial x}-g,\qquad \frac{\partial A}{\partial t}=g .$$

Adding them removes $g$:

$$\frac{\partial (c+A)}{\partial t}=\Omega\frac{\partial J}{\partial x}.$$

On the left, $A=\sigma/B$ and $dc=(X\Omega/kT)\,d\sigma$. Therefore

$$\left(\frac1B+\frac{X\Omega}{kT}\right)\frac{\partial\sigma}{\partial t}
=\frac{\partial}{\partial x}\left[\frac{D_vX\Omega}{kT}\left(\frac{\partial\sigma}{\partial x}+\frac F\Omega\right)\right].$$

Multiplying by $B$ and dividing by $1+\eta$ gives

$$\frac{\partial\sigma}{\partial t}=\frac{\partial}{\partial x}\left[\kappa\left(\frac{\partial\sigma}{\partial x}+\frac F\Omega\right)\right],\qquad \frac{\kappa}{D_v}=\frac{\eta}{1+\eta}.$$

The ratio of diffusivities is the share of supplied vacancies that remain as vacancies. For $\eta\ll1$ it becomes

$$\frac{\kappa}{D_v}\approx\frac{XB\Omega}{kT}.$$

In the opposite limit, $\eta\gg1$, nearly all arrivals would stay vacancies and $\kappa$ would approach $D_v$. This requires $X\gg kT/B\Omega$, which is about 0.02 in the example below and far above the equilibrium content found there.

The small-$\eta$ result can also be written $\kappa=(XD_v)(B\Omega/kT)$. The factor $XD_v$ is the diffusivity of atoms, without the correlation factor that a tracer would add: an atom moves when a vacancy is beside it. Since $B\Omega/kT$ is about 45 in the example, stress spreads faster than atoms mix, though far more slowly than vacancies wander.

**How the final stress is approached**

In the final state $J=0$, so $\partial\sigma/\partial x=-F/\Omega$. The blocked ends keep the integral of $\sigma$ at zero, which fixes the constant:

$$\sigma_\infty=\frac F\Omega\left(\frac L2-x\right).$$

The difference $\sigma-\sigma_\infty$ obeys the diffusion equation without the force, has zero slope at both ends, and starts at $-\sigma_\infty$. It is a sum of terms $\cos(n\pi x/L)$, each decaying at the rate $\kappa n^2\pi^2/L^2$. The cosine coefficients of $L/2-x$ follow by partial integration, in which the boundary term vanishes because the sine is zero at both ends:

$$\frac2L\int_0^L\left(\frac L2-x\right)\cos\frac{n\pi x}{L}\,dx=\frac{2}{n\pi}\int_0^L\sin\frac{n\pi x}{L}\,dx=\frac{2L}{n^2\pi^2}\left[1-(-1)^n\right].$$

This is $4L/(n^2\pi^2)$ for odd $n$ and zero for even $n$. Hence

$$\sigma=\frac{FL}{\Omega}\left[\frac12-\frac xL-\frac4{\pi^2}\sum_{n\ \rm odd}\frac{\cos(n\pi x/L)}{n^2}e^{-n^2\pi^2\kappa t/L^2}\right].$$

The slowest term sets the stress time $L^2/(\pi^2\kappa)$. The corresponding time for vacancies alone is $L^2/(\pi^2D_v)$.

This series was tested against a simulation containing vacancy transport, annihilation and elasticity, but no $\kappa$. With $FL/kT=0.001$, for $\eta=8.95\times10^{-6}$ and for $\eta=0.5$, at $\kappa t/L^2=0.03$, 0.1 and 0.3, the largest difference was $4\times10^{-5}$ of the final stress at the line's end.

**Counting loads**

The same time scale follows from counting. Averaged over the cathode half, the final tension is $FL/(4\Omega)$, so $FL/(4\Omega B)$ vacancies per site must be annihilated there. That half holds $X$ vacancies per site, which may be called one load. The number of loads is

$$M=\frac{FL}{4\Omega BX}.$$

Under the wind force vacancies drift at the speed $D_vF/kT$. The flux through the middle of the line thus delivers one load in the time needed to drift through half the line, $t_{1/2}=LkT/(2D_vF)$. For $\eta\ll1$,

$$M\,t_{1/2}=\frac{FL}{4\Omega BX}\cdot\frac{LkT}{2D_vF}=\frac{L^2kT}{8\,\Omega BXD_v}=\frac{L^2}{8\kappa}.$$

The force cancels. A larger current brings vacancies faster, but the final stress then demands proportionally more of them. The estimate ignores the weakening of the flux as stress builds up, so it gives the scale of the time and not the course of the stress. It exceeds the stress time by the factor $\pi^2/8\approx1.2$.

**A capped copper line**

Vacancies need not move through the whole metal. In a copper line under a dielectric cap, the interface with the cap can be the fast path. If the path holds a share $a$ of all sites and a local vacancy fraction $X_p$, both the flux averaged over the cross-section and the vacancy content per site of the line contain $aX_p$. The formulas above hold with $X=aX_p$, where $D_v$ is the diffusivity within the path. This relies on the stress being uniform across the thickness, so that removing atoms from the interface raises the tension in the whole section.

The rough parameters are a path 0.5 nm wide in a line 100 nm thick, a formation energy of 0.5 eV, a migration energy of 0.4 eV, $B=30$ GPa and $\Omega=0.0118$ nm³. At 573 K, $kT=0.0494$ eV, and

$$X=0.005\times4.0\times10^{-5}=2.0\times10^{-7},\qquad \frac{B\Omega}{kT}=44.7,$$

$$\eta=2.0\times10^{-7}\times44.7\approx8.95\times10^{-6}.$$

With a prefactor of 0.005 cm²/s, $D_v=1.52\times10^{-6}$ cm²/s, so $\kappa=\eta D_v=1.36\times10^{-11}$ cm²/s. The vacancy time is 1.67 s and the stress time $1.87\times10^5$ s, or 52 h.

For $Z^*=1$, $\rho=4$ µΩ cm and $j=1$ MA/cm², the field $\rho j$ is 4 V/cm. Over the line this makes $FL=0.02$ eV and $FL/kT=0.405$. The final cathode stress, $FL/(2\Omega)$, is 136 MPa, for which 0.0045 vacancies per site must be annihilated at the cathode. That is a small strain but an enormous number beside $X$. The cathode half needs $1.13\times10^4$ loads, and the simulation, run to its final state, gives the same number. One load takes 20.4 s to drift in, and the product is $2.3\times10^5$ s.

**Are slow sinks to blame?**

The delay found so far occurs with sinks that act at once. To see what slower sinks do, let them remove an excess in a time $\tau$, and consider a small disturbance $\cos qx$ without wind. Let $u$ be the amplitude of $c-X$ and $s$ that of the stress. Then

$$\dot u=-D_vq^2u-g,\qquad \dot s=Bg,\qquad g=\frac1\tau\left(u-\frac{X\Omega}{kT}s\right).$$

For $\eta\ll1$ the stress changes so slowly that $u$ keeps up with it, and $\dot u$ may be dropped. The first equation gives $g=-D_vq^2u$. Inserting this in the third gives $u(1+D_vq^2\tau)=(X\Omega/kT)s$, and

$$\dot s=-BD_vq^2u=-\frac{\eta D_vq^2}{1+D_vq^2\tau}\,s .$$

Slow sinks lengthen the delay but are not its origin. Equilibrium holds when $D_vq^2\tau\ll1$, that is, when vacancies find sinks within a distance much shorter than the stress pattern. For sinks a distance $d=100$ nm apart, $\tau\approx d^2/(\pi^2D_v)$, and for the slowest mode $D_vq^2\tau=(d/L)^2=4\times10^{-6}$. The condition fails at the very start, when the stressed layer, of thickness about $\sqrt{\kappa t}$, is no wider than $d$. Here this lasts for roughly $d^2/\kappa\approx7$ s.

With no sinks at all, vacancies redistribute on the scale of the vacancy time until $J_v=0$, so that $c\propto e^{-Fx/kT}$. Conserving their number gives at the cathode

$$\frac{c(0)}X=\frac{FL/kT}{1-e^{-FL/kT}}=1.216 .$$

This state is reached within seconds, but for vacancies of volume $\Omega$ it carries no stress. Sinks let the line become stressed, and they also make the process long, because they consume the carriers.

**Vacancies smaller than atoms**

A real vacancy relaxes to a volume $f\Omega$ with $f<1$, and one might expect $f$ to enter the leading result. Let $u$ now denote the local excess $c-X$. Per site, $A+u$ atoms have left, and the vacancies present fill a volume $fu\Omega$, so the removed fraction is $A+(1-f)u$ and

$$\sigma=B[A+(1-f)u].$$

Forming a vacancy now adds only $f\Omega$, so equilibrium gives $u=fX\Omega\sigma/kT$. In addition, a vacancy shrinks its surroundings by $(1-f)\Omega$, which costs an energy $(1-f)\Omega\sigma$ in tension and drives it away from tension. The concentration gradient contributes $f\Omega\,\partial\sigma/\partial x$ to the force on atoms, and this energy contributes $(1-f)\Omega\,\partial\sigma/\partial x$. Their sum is $\Omega\,\partial\sigma/\partial x$, as before. The vacancies supplied are

$$A+u=\frac\sigma B+fu=\sigma\left(\frac1B+\frac{f^2X\Omega}{kT}\right),$$

so that

$$\frac{\kappa}{D_v}=\frac{\eta}{1+f^2\eta}.$$

Relaxation enters only through a correction of relative order $\eta$. It does give the line without sinks a little stress: for $f=0.7$, $B(1-f)X\times0.216$ is about 390 Pa at the cathode, against 136 MPa with sinks.

**How far the numbers can be trusted**

The time of 52 h depends on the sum of the formation and migration energies, 0.9 eV, whereas $\eta$ depends on the formation energy alone. The split is a choice of the model. Moving 0.1 eV from migration to formation lowers $\eta$ by a factor of 7.6 and leaves $\kappa$ unchanged, apart from terms of order $\eta$.

Real capped copper lines depart from the model in several ways. An error of 0.1 eV in the total activation energy changes $\kappa$ by a factor of 7.6, the largest uncertainty considered here. Rigid confinement, with $B$ near copper's own bulk modulus of roughly 140 GPa, would raise $\kappa$ 4.7 times and shorten the stress time to about 11 h. Grain boundaries running along the line, 100 nm apart, would add 13% to the flux if their activation energy were 0.1 eV higher than the cap's and their width and prefactor the same; with equal energies they would double it. The path through the lattice adds about $2\times10^{-7}$ of the cap's flux, for a rough 2.1 eV and 0.2 cm²/s.

Treating $\kappa$ as constant matters less. At the stress time the linear theory gives 95.3 MPa at the cathode, and the simulation with stress-dependent vacancy content gives 96.2 MPa. Both leave out any effect of stress on the migration energy. The model also omits thermal stress present at the start and plastic flow, and it ceases to apply once a void opens, which may happen before 136 MPa is reached.

At 378 K, a temperature of use, with the length, $B$ and the energies held fixed, $\eta$ falls to $7.3\times10^{-8}$ and the stress time grows to about 47 years. Cooling slows each vacancy, which lengthens the vacancy time and the stress time by the same factor. It also leaves fewer vacancies, and this is why stress falls still further behind vacancy diffusion. The numerical output below lists the values for both temperatures.

## Computed values

```
Test temperature: 573 K
Atomic volume: 0.0118 nm^3
Confinement modulus B: 30 GPa
Line length: 50 um
Line thickness: 100 nm
Interface path width: 0.5 nm
Grain size (sink spacing): 100 nm
Vacancy formation energy in path: 0.5 eV
Vacancy migration energy in path: 0.4 eV
Prefactor of Dv: 0.005 cm^2/s
Effective charge number: 1
Resistivity: 4 uohm cm
Current density: 1 MA/cm^2
kT: 0.0494 eV
Share of sites in path: 0.005
Vacancy fraction inside path: 4e-05
Vacancy fraction X of whole line: 2e-07
B Omega/kT: 44.7
eta = X B Omega/kT: 8.95e-06
Dv: 1.52e-06 cm^2/s
kappa: 1.36e-11 cm^2/s
Vacancy time L^2/(pi^2 Dv): 1.67 s
Stress time L^2/(pi^2 kappa): 1.87e+05 s
Stress time, converted: 51.8 h
F L/kT: 0.405
Final cathode stress: 136 MPa
Annihilated per site at cathode, final: 0.00453
Vacancy loads for cathode half, formula: 1.131e+04
Vacancy loads for cathode half, simulated: 1.131e+04
Drift time through half the line: 20.4 s
Loads times drift time: 2.3e+05 s
Worst simulation-series gap / final end stress: 3.7e-05
Cathode stress at stress time, linear: 95.29 MPa
Same, nonlinear simulation: 96.17 MPa
No sinks: relative vacancy excess at cathode: 0.216
Relaxed vacancy volume / Omega (rough): 0.7
No sinks: cathode stress from relaxation: 3.9e+02 Pa
Sink time: 6.7e-06 s
Sink lag Dv q^2 tau of slowest mode: 4e-06
Factor in kappa for 0.1 eV in activation energy: 7.58
Grain-boundary/cap flux if 0.1 eV higher: 0.13
Lattice/cap flux (2.1 eV, 0.2 cm^2/s, rough): 2.2e-07
Factor in kappa for rigid confinement, 140 GPa: 4.7
Temperature of use: 378 K
eta at temperature of use: 7.31e-08
Stress time at temperature of use: 47.3 years
```
